# Why does a fast-etching top layer give a bevel with $\sin\theta = v_s/v_f$, and not $\tan\theta$?

I am working through an undercut problem with two AlGaAs layers. A very thin high-aluminium layer lies on a low-aluminium layer, and an inert mask covers the thin layer for $x>0$. For $x\le 0$ the thin layer is already gone when the etch starts at $t=0$. The mask edge is straight and long, so the problem is two-dimensional.

The data for this model stack are:

- assumed lateral etch speed of the high-aluminium layer: $v_f=$ 20 nm/s
- assumed etch speed of the low-aluminium layer, equal in all directions: $v_s=$ 8 nm/s
- etch time: $t=$ 40 s
- thickness of the low-aluminium layer: 500 nm

Both speeds are constant, and the thickness of the top layer is to be neglected.

I need:

1. the angle $\theta$ between the bevel and the wafer plane;
2. the shape of the etched surface at time $t$, including its depth at $x_P=$ 500 nm;
3. the value of $v_f$ that would give a bevel of 10° with the same $v_s$.

My attempt: the point at $x$ is uncovered at time $x/v_f$, so the depth there should be $v_s(t-x/v_f)$. That is a straight line with $\tan\theta=v_s/v_f$, or $\theta=$ 21.8°. The solution I was given has a sine. What am I missing?

---

## Answer

Your attempt lets the etch reach a buried point only from directly above. An isotropic etch also arrives sideways, from places that were uncovered earlier. The surface is set by the earliest arrival, and the earliest route is slanted.

### Arrival time at a buried point

Let $z$ be the depth below the top of the low-aluminium layer, positive downwards. The top-layer front is at $x=v_f t$, so a point $(s,0)$ with $s\ge 0$ is uncovered at time $s/v_f$. The lower layer's own etch, running sideways from the mask edge, would need the longer time $s/v_s$, because $v_s<v_f$. The top layer therefore controls when each interface point is uncovered.

By Huygens' principle, each uncovered point starts a circular etch front of speed $v_s$. The front from $(s,0)$ reaches a buried point $(x,z)$ at

$$
\tau(s)=\frac{s}{v_f}+\frac{\sqrt{(x-s)^2+z^2}}{v_s}.
$$

The material at $(x,z)$ is removed at the smallest of these times. For $x>0$, starting points with $s<0$ can be left out: they start at $t=0$, as $s=0$ does, but lie farther away.

Differentiate with respect to $s$:

$$
\frac{d\tau}{ds}=\frac{1}{v_f}-\frac{1}{v_s}\,\frac{x-s}{\sqrt{(x-s)^2+z^2}},
\qquad
\frac{d^2\tau}{ds^2}=\frac{1}{v_s}\,\frac{z^2}{\left[(x-s)^2+z^2\right]^{3/2}}>0 .
$$

The second derivative is positive for $z>0$, so a stationary point is the minimum. Setting the first derivative to zero gives

$$
\frac{x-s}{\sqrt{(x-s)^2+z^2}}=\frac{v_s}{v_f}\equiv\sin\theta .
$$

The left side is the sine of the angle between the route and the wafer normal. The quickest route is thus tilted by $\theta$ from the normal, and it starts at $s^*=x-z\tan\theta$.

### From the route to the bevel

Insert $s^*$ into $\tau$. The route has length $z/\cos\theta$, and $1/v_f=\sin\theta/v_s$, so the arrival time is

$$
T=\frac{(x-z\tan\theta)\sin\theta}{v_s}+\frac{z}{v_s\cos\theta}
=\frac{x\sin\theta+z\cos\theta}{v_s}.
$$

The etched surface at time $t$ is the set of points with $T=t$:

$$
x\sin\theta+z\cos\theta=v_s t
\quad\Longrightarrow\quad
z=(v_f t-x)\tan\theta .
$$

This is a straight line that meets the interface at the top-layer front, $x=v_f t$. Its slope has magnitude $\tan\theta$, so $\theta$ is also the angle between the bevel and the wafer plane:

$$
\boxed{\sin\theta=\frac{v_s}{v_f}}
$$

### 1. The angle

$$
\theta=\arcsin\frac{8\ \text{nm/s}}{20\ \text{nm/s}}=23.6^\circ .
$$

This is steeper than your 21.8°.

### 2. The surface at time $t$

The top-layer front has moved

$$
v_f t=(20\ \text{nm/s})(40\ \text{s})=800\ \text{nm},
$$

and the circle that started at the mask edge has radius

$$
v_s t=(8\ \text{nm/s})(40\ \text{s})=320\ \text{nm}.
$$

The straight line requires $s^*\ge 0$, that is, $x\ge z\tan\theta$. Together with the equation of the line, this puts its lower end at

$$
x_j=v_s t\sin\theta=128\ \text{nm},\qquad
z_j=v_s t\cos\theta=293\ \text{nm}.
$$

For $0<x<x_j$, $\tau$ increases throughout $s\ge0$ at points on the surface, so the earliest front comes from the mask edge, $s=0$. For $x\le 0$, it comes from directly above. The whole profile is:

| Range of $x$ | Surface | Depth |
|---|---|---|
| $x\le 0$ | flat floor | $v_s t=$ 320 nm |
| $0<x<x_j$ | circular arc | $\sqrt{(v_s t)^2-x^2}$ |
| $x_j\le x\le v_f t$ | straight bevel | $(v_f t-x)\tan\theta$ |

The floor is shallower than the layer thickness of 500 nm, so the whole profile lies inside the low-aluminium layer. The arc has slope $-x/z=-\tan\theta$ at $x_j$, so it joins the bevel without a kink. The bevel covers a horizontal distance of $v_f t-x_j=$ 672 nm.

The position $x_P=$ 500 nm lies on the bevel, and the depth there is

$$
z_P=(800\ \text{nm}-500\ \text{nm})\tan(23.6^\circ)=131\ \text{nm}.
$$

Your formula gives 120 nm. Comparing two routes to the point $(x_P,z_P)$ shows where the difference comes from:

| Route | Start $s$ | Uncovered at | Etching time to the point | Arrival |
|---|---|---|---|---|
| slanted | 443 nm | 22.1 s | 17.9 s | 40 s |
| vertical | 500 nm | 25.0 s | 16.4 s | 41.4 s |

The slanted route is longer, but its head start more than makes up for that. The point is reached at exactly the stated etch time, while the vertical route would arrive later.

The same correction appears in the speeds. At fixed $x$, the bevel deepens at

$$
\frac{dz}{dt}=v_f\tan\theta=\frac{v_s}{\cos\theta}=8.73\ \text{nm/s}.
$$

Your attempt used $v_s$ for this vertical speed. In fact $v_s$ is the speed along the normal to the tilted surface.

### 3. The top-layer speed for a 10° bevel

Solve the boxed result for $v_f$:

$$
v_f=\frac{v_s}{\sin\theta}=\frac{8\ \text{nm/s}}{\sin(10^\circ)}=46.1\ \text{nm/s}.
$$

With $v_s$ fixed, a shallower bevel needs a faster top layer. The etch time does not enter: it sets the length of the bevel, while the ratio of the two speeds sets its angle.